# Exhaustive search for 16-atom quasirandom cells of equiatomic silicon-germanium

## 1. What symmetry leaves to be matched

Give each site of the diamond lattice a spin $\sigma=+1$ for Si and $-1$ for Ge. A dimensionless measure of pair order that does not change when all Si and Ge atoms are exchanged must be even in the spins. The simplest such quantity is a product of two. In a statistically homogeneous alloy, its average cannot depend on where the pair lies, nor distinguish two pairs related by a crystal operation. One number therefore describes each **pair orbit** $m$, a set of symmetry-equivalent pairs:

$$\Pi_m=\frac{1}{16Z_m}\sum_{i=1}^{16}\ \sum_{j\in m(i)}\sigma_i\sigma_j .\tag{1}$$

Here the structure repeats a 16-atom cell, $m(i)$ is the set of neighbours of site $i$ in the orbit, and $Z_m$ is their number. Every pair is counted from both ends.

In an ideal random alloy with Si fraction $x$, sites are independent, so

$$\langle\sigma\rangle=x-(1-x)=2x-1,\qquad \langle\sigma_i\sigma_j\rangle=(2x-1)^2 .$$

At $x=1/2$ the target is zero for every orbit. A special quasirandom structure is a small periodic cell that meets this target for the nearest pairs.

A shell means all pairs at one distance. It passes here only if every orbit in it has $\Pi_m=0$. The search asks how many consecutive shells, counted outward, a cell with 8 Si and 8 Ge can pass. Atoms are on ideal sites, and only pairs are scored.

### The values a finite cell can take

Let $J_{ij}$ be the number of vectors of orbit $m$ leading from site $i$ to site $j$ or a periodic image of $j$. Then $\Pi_m=\sum_{ij}\sigma_iJ_{ij}\sigma_j/(16Z_m)$. Let $U$ be the number of unlike pairs per cell, each counted once. The 8 Si atoms have $8Z_m$ neighbours in total, hence

$$U=8Z_m-\sum_{i,j\in\mathrm{Si}}J_{ij}.$$

The last sum is even. Its off-diagonal terms occur twice because $J_{ij}=J_{ji}$. A diagonal term counts vectors that are periods of the cell, and these come in pairs $\pm\mathbf v$. So $U$ is even.

Of the $16Z_m$ ordered pairs in (1), $2U$ contribute $-1$ and the rest $+1$:

$$\Pi_m=\frac{(16Z_m-2U)-2U}{16Z_m}=1-\frac{U}{4Z_m}.\tag{2}$$

Since $U$ changes by at least 2, $\Pi_m$ moves in steps of $1/(2Z_m)$. The target requires $U=4Z_m$, which is even, so parity never forbids a match in a single orbit. An obstruction can still arise in other ways. An orbit made up only of periods of the cell has $\Pi_m=+1$ for every filling, and several orbits may be impossible to match together.

## 2. Shells and orbits

Measure lengths in $a/4$, with $a$ the cubic lattice constant. The fcc vectors are generated by $(0,2,2)$, $(2,0,2)$ and $(2,2,0)$. They are the vectors with even coordinates whose sum is $0$ modulo 4. The second sublattice, B, is displaced from the first, A, by $(1,1,1)$. Vectors from A to B therefore have odd coordinates with sum $3$ modulo 4; vectors from B to A are their negatives.

Crystal operations permute coordinates and change signs, so pairs with different sets of absolute values are inequivalent. Conversely, equal sets give one orbit. The site group contains all permutations and all double sign changes. For odd vectors a single sign change alters the sum by 2 modulo 4 and is excluded. For even vectors the remaining sign patterns are reached by $\mathbf v\to-\mathbf v$, which is the same pair read from its other end.

The seventh shell has squared length 27 and holds two orbits, because

$$5^2+1^2+1^2=3^2+3^2+3^2=27 .$$

Their neighbour numbers are 12 and 4. Each of the first six shells is a single orbit.

## 3. Enumerating every cell

A 16-atom cell contains 8 primitive cells, so its periods form a sublattice of index 8 in fcc. In integer coordinates along the fcc generators, every such sublattice has one basis of the form

$$\begin{pmatrix}a_1&b&c\\0&d&e\\0&0&f\end{pmatrix},\qquad a_1df=8,\quad 0\le b<d,\quad 0\le c,e<f .$$

To see this, take $f$ as the smallest positive third coordinate among periods whose first two coordinates vanish. Take $d$ as the smallest positive second coordinate among periods whose first vanishes, and $a_1$ as the smallest positive first coordinate. Subtracting lower rows brings $b,c,e$ into the stated ranges, in one way. For each diagonal there are $df^2$ choices. Grouped by $f=1,2,4,8$, the number of cells is

$$15\cdot1+7\cdot4+3\cdot16+1\cdot64=155 .$$

The factors 15, 7, 3 and 1 are the sums of the allowed values of $d$, which are the divisors of $8/f$: $1+2+4+8$, $1+2+4$, $1+2$ and $1$. Under the 48 cubic operations the 155 cells fall into 20 distinct shapes.

To build $J$, a neighbour's integer coordinates are reduced into the cell: subtract the multiple of the first row that brings the first coordinate into $0,\dots,a_1-1$, then treat the second and third in the same way. Neighbours with the same remainder and sublattice are the same atom up to a period.

There are $\binom{16}{8}=12\,870$ fillings. Exchanging Si and Ge leaves every $\Pi_m$ unchanged, so one site can be fixed as Si. This leaves 6435 fillings per cell and $155\times6435=997\,425$ candidates.

### The sieve

1. Start with all candidates.
2. For the next shell, compute $\Pi_m$ for each of its orbits and keep the candidates for which all vanish.
3. If some remain, return to step 2. If none remains, this shell is the first that fails.
4. Among the candidates kept before that shell, choose the smallest worst-orbit $|\Pi_m|$ in it. Break ties by the following shells, then by the longest shortest period.

Discarding is safe: a structure that fails a near shell cannot pass a list containing that shell. Since the candidates include all cells and fillings, an empty list is a proof by enumeration.

The sieve must end if carried far enough. The fcc lattice modulo the cell is a group of 8 elements, in which 8 times any element is zero. Every vector $8(0,2,2)$ and its equivalents is thus a period of every candidate, and that orbit has $\Pi=+1$. No 16-atom cell can imitate the random alloy at all distances.

### Why blind filling is a poor substitute

With $\sum_i\sigma_i=0$,

$$0=\Big(\sum_i\sigma_i\Big)^2=16+\sum_{i\ne j}\sigma_i\sigma_j .$$

The $16\cdot15$ ordered pairs of different sites are equivalent when averaged over all fillings, so each has mean $-1/15$. A pair joining a site to its own image contributes $+1$. If such pairs form a fraction $f_m$ of the orbit,

$$\overline{\Pi_m}=f_m-\frac{1-f_m}{15}=\frac{16f_m-1}{15}.\tag{3}$$

Thus the mean over fillings of a fixed cell is biased, besides the scatter of individual fillings.

## 4. The first shell that fails

Take relaxed Si$_{0.5}$Ge$_{0.5}$ with rough lattice constants 0.543 nm for Si and 0.566 nm for Ge. Their mean gives $a=0.5545$ nm. The candidates remaining after successive shells are

$$272\,806,\quad 29\,688,\quad 7656,\quad 1536,\quad 576,\quad 192,\quad 0 .$$

Six shells can be matched together, and **shell 7 is the first that fails**. Its distance is

$$r_7=\frac a4\sqrt{27}=\frac{0.5545}{4}\times5.196=0.720\ \text{nm}.$$

About one candidate in 5200 reaches it. The 192 finalists are labelled fillings, including translated and rotated copies, so this is not a count of distinct structures.

All 192 have the same worst-orbit error, $|\Pi|=0.25$. Parity alone would have allowed steps of $1/24\approx0.042$ in the larger orbit and $1/8=0.125$ in the smaller. For the chosen structure the two values are $-0.25$ and $+0.125$, and the shell average is

$$\frac{12(-0.25)+4(0.125)}{16}=-0.156 .$$

No finalist has a smaller average in magnitude. The failure of shell 7 therefore does not depend on scoring its two orbits separately.

## 5. Reading the structure by hand

The chosen cell has periods $(0,2,2)$, $(4,-2,2)$ and $(-6,-6,4)$, of lengths 0.392, 0.679 and 1.300 nm. For an fcc vector $(x,y,z)$ define

$$h=(x-y+z)+\frac{x+y-z}{4}\pmod 8 .\tag{4}$$

The fraction is an integer because $x+y-z=(x+y+z)-2z$ is a multiple of 4. On the three periods, $h$ equals $0+0$, $8+0$ and $4-4$, all zero modulo 8. Since $(2,2,0)$ gives $h=1$, all eight values occur. The vectors with $h=0$ thus form a sublattice of index 8 that contains the cell's periods, also of index 8, so the two coincide. The label $h$ identifies a primitive cell completely.

Apply (4) to the A sites in the numerical output, and to the B sites after subtracting $(1,1,1)$. For $h=0,\dots,7$ the spins are

$$A=(+,+,+,+,-,+,-,-),\qquad B=(+,+,-,-,-,-,+,-).$$

The three-dimensional pair problem has become one of two rings of eight spins. Define

$$C(k)=\sum_hA_hB_{h+k},\qquad S(k)=\sum_hA_hA_{h+k}.$$

Multiplying the sequences gives $C(2)=-8$, $C(6)=4$ and $C(k)=0$ otherwise. In particular $B_{h+2}=-A_h$ for every $h$. The B ring is a shifted, inverted copy of the A ring and has the same $S(k)$. Direct multiplication also gives $S(0)=8$, $S(4)=-4$ and zero otherwise.

Each vector contributes the ring sum at its own shift. For A-to-B orbits the 16 sites supply $8Z_m$ pairs from A and the same pairs again from B, so

$$\Pi_m=\frac{1}{8Z_m}\sum_{\mathbf v}C\big(h(\mathbf v-(1,1,1))\big).$$

For pairs within a sublattice, $C$ is replaced by $S$ and nothing is subtracted from $\mathbf v$.

**Shell 1.** The vectors $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$ have shifts $0,0,4,7$. Each sum vanishes, so every bond direction separately has zero correlation.

**Shell 2.** The 12 vectors include two with shift 0, four with shift 4, and six with shifts where $S=0$. Hence

$$\Pi_2=\frac{2(8)+4(-4)}{8\cdot12}=0 .$$

This zero is a cancellation. Two vectors, $\pm(0,2,2)$, are periods and have correlation $+1$; four others have $-1/2$.

**Shell 7.** The four $(3,3,3)$-type vectors have shifts $3,7,6,3$. The 12 of type $(5,1,1)$ have shift 5 four times, 2 three times, 3 and 1 twice each, and 7 once. Therefore

$$\Pi_{(3,3,3)}=\frac{4}{8\cdot4}=0.125,\qquad
\Pi_{(5,1,1)}=\frac{3(-8)}{8\cdot12}=-0.25 .$$

The larger error comes from three vectors that join only unlike atoms.

The period $(0,2,2)$ also explains the blind mean of shell 2. With $f_2=2/12$, equation (3) gives $(16/6-1)/15=0.111$. In shell 8 half the vectors are periods, so the blind mean is $(8-1)/15=0.467$; the chosen filling has $\Pi=0.5$.

## 6. Error analysis

### Order hidden by the shell average

Identical atoms repeat every 0.392 nm along one $\langle110\rangle$ direction. All finalists belong to the same cell shape, so each has such a direction. Within this search, passing six shells requires every atomic row along that direction to consist of a single species.

This matters for transport and optical calculations. The potential keeps the primitive period along the row, and atomic relaxation within the cell keeps it too. Alloy disorder in this structure therefore cannot change the crystal momentum along the row, apart from reciprocal vectors of that period. A random alloy has no such restriction. If directional properties matter, a more compact cell that passes fewer shells may be preferable; the pair score alone cannot decide this.

### Effect of the failing shell on an energy

Suppose a property per atom is expanded in spin products, with pair coefficients $V_m$:

$$E=E_0+\frac12\sum_mZ_mV_m\Pi_m+\cdots .$$

The factor $1/2$ prevents double counting. Relative to the random alloy, shell 7 contributes

$$\delta E_7=\tfrac12\left[12(-0.25)V_{(5,1,1)}+4(0.125)V_{(3,3,3)}\right]
=-1.5\,V_{(5,1,1)}+0.25\,V_{(3,3,3)} .$$

The first failing shell need not give the largest error: shell 8, with $\Pi=0.5$ and $Z=12$, contributes $3V_{(4,4,0)}$, a prefactor twice the larger one in shell 7. The pair terms are well reproduced only if these coefficients, and those of farther shells, are small. Long-range elastic interactions need not satisfy that condition. Terms with three or more spins must be judged separately.

### Three-body correlations

Let $s_i$ be the sum of the four nearest-neighbour spins of atom $i$. Its square contains four self-products and 12 ordered products of different neighbours. Those neighbours are second neighbours of each other, and each second-neighbour pair has one common bonded atom. Averaging gives

$$\langle s^2\rangle=4+12\Pi_2 .$$

For $\Pi_2=0$ the number of Ge neighbours, $n=(4-s)/2$, has variance $\langle s^2\rangle/4=1$, as in the random alloy. Here $\langle s\rangle=4\langle\sigma\rangle=0$ was used. The chosen structure does more than this condition requires: its numbers of atoms with 0 to 4 Ge neighbours are 1, 4, 6, 4, 1, the binomial distribution.

That histogram does not say which species sits at the centre. There are six neighbour pairs around each atom, and the sum of their products is $(s^2-4)/2$. The three-body correlation is

$$T=\frac1{12}\langle\sigma(s^2-4)\rangle=+0.167,$$

whereas the random value is zero. As $\langle\sigma\rangle=0$, this means $\langle\sigma s^2\rangle=2$. The Si and Ge averages of $s^2$ then differ by 4 and have mean 4, so they are 6 and 2. Because $\Pi_1=0$, the mean of $s$ vanishes for each species. The variance of $n$ is thus 1.5 around Si and 0.5 around Ge, instead of 1 around both.

Exchanging all Si and Ge changes the sign of $T$ but leaves every pair correlation unchanged. Averaging a property over the two structures removes the contributions of all odd spin products in its expansion. It does not repair shell 7 or the periodic row.

### Short-range order in an equilibrated alloy

Zero correlation is itself an idealisation. Let an unlike bond cost an excess energy $\varepsilon$. Its energy is $\varepsilon(1-\sigma\sigma')/2$, and the Boltzmann weight is proportional to $e^{K\sigma\sigma'}$ with $K=\varepsilon/(2k_BT)$. On a network without closed loops, the other branches sum to factors independent of the two end spins, so

$$\Pi_1=\frac{e^K-e^{-K}}{e^K+e^{-K}}=\tanh K .$$

For a rough $\varepsilon=8$ meV and a growth temperature of 900 K, $k_BT=77.6$ meV and $K=8/155.1=0.0516$. This gives $\Pi_1=0.052$, a slight preference for like neighbours. A complete Boltzmann sum over the $2^{16}$ fillings of the compact $2\times2\times2$ primitive cell gives 0.05195, against 0.05153 from the formula. Periodicity closes three four-bond loops through each bond of that cell, each adding $\tanh^3K$ at leading order. The expected excess, $3(0.0515)^3=0.0004$, agrees with the difference.

In this model, the nearest-neighbour correlation of an equilibrated alloy is about 0.05 away from the random target. Its sign and size follow from the assumed $\varepsilon$. The model has no strain: size mismatch favours unlike neighbours, since zincblende SiGe has no bond strain while the random alloy does, and this term can be comparable to $\varepsilon$. A grown layer also need not be in bulk equilibrium. The value illustrates a scale and is not a prediction for real SiGe. The shell-7 error of 0.25 is five times larger as a correlation, though its effect on a property also depends on $Z_mV_m$.

### Checks on the enumeration

Correlations for three randomly chosen cells and fillings were recomputed from Cartesian positions, without the reduction into the cell, and agreed within $10^{-12}$. The same geometric calculation confirmed the six zeros and the shell-7 error of the chosen structure. At every stage of the sieve, symmetry-related cells had equal numbers of survivors.

## 7. Comparison with real layers

The lattice constants and 900 K are rough values for relaxed SiGe and its epitaxial growth; $\varepsilon$ is an order-of-magnitude choice. Real atoms leave the ideal sites. The bond-length mismatch estimated from the two elements is $(\sqrt3/4)(0.566-0.543)=0.010$ nm, about a quarter of the 0.041 nm between shells 6 and 7. This scale suggests that the shells remain identifiable, but it is not a bound on displacements. Relaxation changes energies and bands without changing the spin correlations. Biaxial strain lowers the cubic symmetry and splits many of the orbits that are treated here as one; in an (001) layer the $(1,1,1)$ and $(3,3,3)$ orbits stay whole. Composition matters too, because the zero target used here holds only at $x=1/2$. At 80% Ge the random pair target is $(0.2-0.8)^2=0.36$, so the present cell is unsuitable and the search must be repeated with the new target and a cell size that admits the composition.

Enlarging the cell is the natural remedy for the periodic row, but exhaustive search soon becomes costly. A 32-atom cell has $\binom{32}{16}/2\approx3.0\times10^8$ fillings for each shape, compared with 6435 here. A stochastic search can then find good structures, but failure to find a match no longer proves that none exists.

## Computed results

```
cells: 155, distinct shapes: 20
fillings per cell (Si/Ge exchange removed): 6435
fillings searched in all: 997425
survivors after shell 1: 272806
survivors after shell 2: 29688
survivors after shell 3: 7656
survivors after shell 4: 1536
survivors after shell 5: 576
survivors after shell 6: 192
survivors after shell 7: 0
FIRST FAILING SHELL: 7, distance 0.7203 nm
orbits in it (a/4), Z: [((1, 1, 5), 12), ((3, 3, 3), 4)]
smallest nonzero |Pi| by parity, per orbit: [0.04167, 0.125]
best worst-orbit |Pi| in failing shell: 0.25000
finalists sharing it: 192 of 192
least |shell-averaged Pi| there, any finalist: 0.15625
distinct cell shapes among finalists: 1
lattice constants Si, Ge, alloy (nm): 0.543, 0.566, 0.5545
chosen cell vectors (a/4): [[0, 2, 2], [4, -2, 2], [-6, -6, 4]]
their lengths (nm): [0.3921, 0.6791, 1.3004]
Si sites (a/4): [[0, 0, 0], [-4, -4, 4], [-2, -2, 4], [0, -2, 2]]
Si sites (a/4): [[-2, -4, 6], [-5, -5, 5], [-3, -3, 5], [1, -3, 5]]
Ge sites (a/4): [[2, 0, 2], [0, -4, 4], [2, -2, 4], [-1, -3, 3]]
Ge sites (a/4): [[1, -1, 3], [-3, -5, 7], [-1, -5, 5], [-1, -1, 1]]
shell | orbit (a/4) | nm | Z | Pi | mean Pi of blind filling
1 | (1, 1, 1) | 0.2401 | 4 | +0.00000 | -0.06667
2 | (0, 2, 2) | 0.3921 | 12 | +0.00000 | +0.11111
3 | (1, 1, 3) | 0.4598 | 12 | +0.00000 | -0.06667
4 | (0, 0, 4) | 0.5545 | 6 | +0.00000 | -0.06667
5 | (1, 3, 3) | 0.6043 | 12 | +0.00000 | -0.06667
6 | (2, 2, 4) | 0.6791 | 24 | +0.00000 | +0.02222
7 | (1, 1, 5) | 0.7203 | 12 | -0.25000 | -0.06667
7 | (3, 3, 3) | 0.7203 | 4 | +0.12500 | -0.06667
8 | (0, 4, 4) | 0.7842 | 12 | +0.50000 | +0.46667
9 | (1, 3, 5) | 0.8201 | 24 | -0.12500 | -0.06667
10 | (0, 2, 6) | 0.8767 | 24 | +0.00000 | -0.06667
three-body Pi (atom and two neighbours): +0.16667
atoms with 0..4 Ge neighbours: [1, 4, 6, 4, 1] binomial: [1, 4, 6, 4, 1]
Pi along the four bond directions: [0.0, 0.0, 0.0, 0.0]
Ge-Ge minus Si-Si bond length: 0.0100 nm
failing shell minus previous shell: 0.0412 nm
unlike-bond energy 8.0 meV, growth temperature 900.0 K
short-range order Pi_1, tree formula: 0.05153
short-range order Pi_1, full Boltzmann sum: 0.05195
```
